# Apparent activation energy of methane elimination through a pre-equilibrated adduct

## 1. An energy that belongs to no step

Consider trimethylgallium in excess ammonia, with the rough model parameters given in section 6. A straight Arrhenius line through the calculated rate constants between 450 and 550 K has a slope of 0.98 eV and a squared correlation coefficient of 0.991. Yet the model contains no barrier of 0.98 eV. Methane leaves the adduct with an activation energy of 1.40 eV, and forming the adduct releases 0.80 eV.

The fitted value arises because heating does two things. It speeds up elimination from each adduct, and it reduces the number of adducts.

## 2. Mechanism and conventions

Let M be the metal alkyl, L the ligand and A their adduct:

$$
\mathrm{M+L}\;\rightleftharpoons\;\mathrm{A}\;\longrightarrow\;\text{product}+\mathrm{CH_4}.
$$

The gas is ideal and isothermal, the ligand is in large excess, and elimination is irreversible. Let $n$ be the ligand number density, $a=k_1n$ the association rate per M, $b$ the dissociation rate per A, and $k_2$ the elimination rate per A.

The ligand partial pressure is $p$, and $x=p/p^\circ$ with $p^\circ=1$ bar. The association constant $K$ refers to this standard pressure. If exchange alone is at equilibrium, then $aM=bA$ and $A/M=Kx$, so

$$
b=\frac{a}{Kx},\qquad
\theta\equiv\frac{a}{a+b}=\frac{Kx}{1+Kx}.
$$

Here $\theta$ is the fraction of unreacted metal held as adduct. This is what "coverage" means below; no surface is involved.

The observed rate constant $k_{\rm obs}$ is the fractional loss rate of all unreacted metal, $M+A$. With $\beta=1/k_BT$, its apparent activation energy is

$$
E_{\rm app}=-\left(\frac{\partial\ln k_{\rm obs}}{\partial\beta}\right)_p .
$$

The subscript matters: the ligand partial pressure is held fixed while the temperature changes.

## 3. When the adduct is pre-equilibrated

The populations obey

$$
\dot M=-aM+bA,\qquad \dot A=aM-(b+k_2)A .
$$

For a solution proportional to $e^{-\lambda t}$, the determinant condition is

$$
(a-\lambda)(b+k_2-\lambda)-ab=0 .
$$

Multiplying out, the terms $ab$ cancel:

$$
\lambda^2-S\lambda+ak_2=0,\qquad S=a+b+k_2 .
$$

The smaller root describes the decay that remains after the fast exchange transient:

$$
\lambda=\frac{S-\sqrt{S^2-4ak_2}}{2}
=\frac{ak_2}{S}+\frac{(ak_2)^2}{S^3}+\cdots .
$$

Now let elimination be slow compared with exchange, $\epsilon=k_2/(a+b)\ll1$. Since $a=\theta(a+b)$, the first term is

$$
\frac{ak_2}{S}=\frac{k_2\theta}{1+\epsilon}\simeq k_2\theta(1-\epsilon),
$$

and the second is $k_2\theta\,(\theta\epsilon)$ to the same order. Their sum is

$$
\lambda\simeq k_2\theta\left[1-(1-\theta)\frac{k_2}{a+b}\right].
$$

To leading order, therefore,

$$
k_{\rm obs}=k_2\theta .
$$

The bracket gives the relative error. Its sign is negative because elimination drains the adduct slightly below its equilibrium population.

## 4. The two temperature dependences

**Association.** The standard free energy of association is $\Delta G=\Delta H-T\Delta S=-k_BT\ln K$. At fixed standard pressure $d\Delta G/dT=-\Delta S$, so

$$
\frac{d}{dT}\left(\frac{\Delta G}{T}\right)
=-\frac{\Delta S}{T}-\frac{\Delta G}{T^2}
=-\frac{\Delta H}{T^2}.
$$

Because $\ln K=-\Delta G/(k_BT)$, this gives $d\ln K/dT=\Delta H/(k_BT^2)$. With $d\beta=-dT/(k_BT^2)$,

$$
\frac{d\ln K}{d\beta}=-\Delta H .
$$

The derivation does not require $\Delta H$ to be independent of temperature. For a bound adduct $\Delta H<0$, so cooling raises $K$.

**Elimination.** Define $E_2=-d\ln k_2/d\beta$. Transition-state theory without tunnelling gives

$$
k_2=\frac{k_BT}{h}\,\frac{q_\ddagger}{q_A}\,e^{-\beta E_0},
$$

where $E_0$ is the difference between the lowest levels of the saddle-point complex and the adduct. Each partition function $q$ is measured from its own lowest level, and $q_\ddagger$ omits motion along the reaction path. Since $-d\ln q/d\beta$ is the mean energy and $-d\ln(k_BT)/d\beta=k_BT$,

$$
E_2=E_0+k_BT+\langle E\rangle_\ddagger-\langle E\rangle_A .
$$

Thus the "elimination barrier" in the final law is an Arrhenius energy measured from the adduct. It is not the bare height of the potential-energy surface.

## 5. The apparent energy and its limits

Put $y=Kx$. From $\ln\theta=\ln y-\ln(1+y)$,

$$
d\ln\theta=\frac{dy}{y}-\frac{dy}{1+y}
=\frac{1}{1+y}\frac{dy}{y}=(1-\theta)\,d\ln y .
$$

At fixed pressure $x$ is constant, so $d\ln y/d\beta=-\Delta H$. Differentiating $\ln k_{\rm obs}=\ln k_2+\ln\theta$ and changing the sign gives

$$
\boxed{E_{\rm app}=E_2+(1-\theta)\Delta H}.
$$

At low coverage, $\theta\to0$, this becomes $E_2+\Delta H$. Most metal is free, and the relevant energy is that of the saddle point relative to the separated reactants. At saturation, $\theta\to1$, it becomes $E_2$. The metal is already bound, and further cooling can hardly increase the adduct population.

**Fixed concentration.** If $n$ is held fixed instead, $x=nk_BT/p^\circ$ varies as $1/\beta$. Then $d\ln x/d\beta=-k_BT$, and

$$
E_{\rm app}^{(n)}=E_2+(1-\theta)(\Delta H+k_BT).
$$

Two gas molecules become one, so $\Delta(pV)=-k_BT$, and $\Delta H+k_BT$ is the association energy $\Delta U$. In the example at 700 K, fixed concentration gives 0.663 eV and fixed pressure 0.603 eV.

**Reaction order.** At fixed temperature $d\ln y=d\ln p$. The order in ligand is therefore

$$
\nu=\left(\frac{\partial\ln k_{\rm obs}}{\partial\ln p}\right)_T=1-\theta,
\qquad E_{\rm app}=E_2+\nu\Delta H .
$$

A measured order thus tells where the system lies between the two limits, provided this mechanism carries the reaction and exchange stays fast compared with elimination. Under both conditions, first order in ligand belongs to the low-coverage energy and zero order to the saturated one. First order alone does not prove this: the failed equilibrium of section 7 is also first order, with a different energy.

## 6. Worked example

Take $E_2=1.40$ eV and $k_2=A_2e^{-\beta E_2}$ with $A_2=10^{12}\ \mathrm{s^{-1}}$. Let $\Delta H=-0.80$ eV and $\Delta S=-1.45$ meV/K, both constant. The ammonia pressure is 100 Torr, so $x=0.1333$, and the total pressure of metal species is 0.1 Torr.

Half coverage requires $Kx=1$, or $-(\Delta H-T\Delta S)/(k_BT)+\ln x=0$. Solving for temperature,

$$
T_m=\frac{\Delta H}{\Delta S+k_B\ln x}
=\frac{-0.80\ \mathrm{eV}}{(-1.45-0.174)\times10^{-3}\ \mathrm{eV/K}}
\simeq493\ \mathrm K .
$$

For constant $\Delta H$ and $\Delta S$, subtracting the condition at $T_m$ from the general expression gives

$$
\ln(Kx)=\frac{|\Delta H|}{k_B}\left(\frac1T-\frac1{T_m}\right).
$$

Coverages of 0.9 and 0.1 correspond to $Kx=9$ and $1/9$, hence to

$$
\frac1T=\frac1{T_m}\pm\frac{k_B\ln9}{|\Delta H|}.
$$

These temperatures are 441 and 558 K. They are only as good as the rough thermochemistry: $\Delta H=-0.70$ or $-0.90$ eV moves $T_m$ to 431 or 554 K and the straight-line slope between 450 and 550 K from 0.98 eV to 0.77 or 1.28 eV, and $\Delta S=-1.60$ or $-1.30$ meV/K moves $T_m$ to 451 or 543 K. A higher ammonia pressure makes $\ln x$ less negative and moves the crossover to higher temperature.

At 500 K, $Kx=0.760$, so $\theta=0.760/1.760=0.432$. With $k_2=7.74\times10^{-3}\ \mathrm{s^{-1}}$,

$$
k_{\rm obs}=0.432\times7.74\times10^{-3}
=3.34\times10^{-3}\ \mathrm{s^{-1}},
$$

$$
E_{\rm app}=1.40-0.568\times0.80=0.95\ \mathrm{eV}.
$$

| $T$ (K) | $\theta$ | $k_{\rm obs}$ (s⁻¹) | $E_{\rm app}$ (eV) |
|---:|---:|---:|---:|
| 400 | 0.987 | $2.27\times10^{-6}$ | 1.39 |
| 450 | 0.857 | $1.79\times10^{-4}$ | 1.29 |
| 550 | 0.123 | $1.83\times10^{-2}$ | 0.70 |
| 700 | 0.004 | $0.313$ | 0.60 |

The limits are 1.40 eV, or 135 kJ/mol, and 0.60 eV, or 58 kJ/mol. As a test of the law, the two-species rate equations were diagonalized and the slow rate differentiated numerically. For ligand pressures of 1, 100 and 700 Torr and temperatures from 350 to 800 K, the largest difference from the boxed formula was $6\times10^{-8}$ eV.

**The misleading straight line.** For constant $E_2$ and $\Delta H$, the curvature follows from $d\theta/d\beta=-\theta(1-\theta)\Delta H$:

$$
\frac{dE_{\rm app}}{d\beta}=-\Delta H\frac{d\theta}{d\beta}
=\theta(1-\theta)(\Delta H)^2>0 .
$$

Between 450 and 550 K the local energy falls from 1.29 to 0.70 eV, and the fitted 0.98 eV is an average over this change. The fit uses eleven equally spaced temperatures; three points give 0.99 eV and a dense grid 0.98 eV. The fitted prefactor is $2.2\times10^7\ \mathrm{s^{-1}}$. Extrapolated to 700 K, the line predicts

$$
2.2\times10^7\exp(-0.981/0.0603)\simeq1.9\ \mathrm{s^{-1}},
$$

about six times the model's 0.313 s⁻¹.

The prefactor also changes between the limits. At low coverage $\theta\simeq Kx$, and therefore

$$
k_{\rm obs}\simeq A_2x\,e^{\Delta S/k_B}\,e^{-\beta(E_2+\Delta H)} .
$$

Its prefactor is $6.6\times10^3\ \mathrm{s^{-1}}$, compared with $10^{12}\ \mathrm{s^{-1}}$ at saturation. The reduction comes from the entropy lost on association and from the factor $x$.

## 7. A rate maximum and a failed equilibrium

If $E_2<|\Delta H|$, the low-coverage apparent energy is negative. The rate then has a maximum where $E_{\rm app}=0$:

$$
1-\theta=\frac{E_2}{|\Delta H|}.
$$

It is a maximum because, for constant energies, $E_{\rm app}$ decreases on heating: the rate rises below this temperature and falls above it. Replacing $E_2$ by 0.50 eV, with a prefactor small enough to keep exchange fast (up to about $10^{10}\ \mathrm{s^{-1}}$ for $k_1=10^{-11}\ \mathrm{cm^3/s}$), puts the maximum at 506 K, where $1-\theta=0.625$. With the example's $10^{12}\ \mathrm{s^{-1}}$ the pre-equilibrium already fails in part: the maximum moves to 500 K, where $1-\theta=0.57$ and the rate is 11% below $k_2\theta$. Above it, the loss of adducts outweighs their faster elimination.

A low barrier can also destroy the pre-equilibrium. If $k_2\gg a+b$, then $S\simeq k_2$ and

$$
\lambda\simeq\frac{ak_2}{S}\simeq a=k_1n .
$$

Almost every association now leads to methane, and neither limit of the boxed law applies. If $k_1$ is independent of temperature, fixed pressure gives $n\propto\beta$ and $E_{\rm app}=-k_BT$. A test case at 650 K, with $E_2=0.50$ eV and $k_1$ a million times smaller than in the example, gives $-0.056$ eV, as this predicts. The slow association is essential to that case: with the example's $k_1$ the same barrier gives $k_2/(a+b)=0.09$ and $-0.27$ eV, and the limit is approached only for a barrier near 0.1 eV, which gives $-0.061$ eV.

The example itself is far from this failure. With $k_1=10^{-11}\ \mathrm{cm^3/s}$, the relative pre-equilibrium error at 800 K is $9\times10^{-8}$. Slowing association a thousandfold, as a rough allowance for incomplete collisional stabilization, raises it to $9\times10^{-5}$.

## 8. Competing channels

Suppose the total rate is $k=\sum_i r_i$, and let $E_i=-d\ln r_i/d\beta$ be the apparent energy of channel $i$, so that $-dr_i/d\beta=r_iE_i$. Then

$$
E_{\rm app}=-\frac1k\sum_i\frac{dr_i}{d\beta}
=\sum_i w_iE_i,\qquad w_i=\frac{r_i}{k}.
$$

**Radical loss.** Free trimethylgallium can lose a methyl radical at a rate $k_r$ with activation energy $E_r$. Its contribution is $(1-\theta)k_r$. Since $d\ln(1-\theta)=-\theta\,d\ln y$, its apparent energy is $E_r-\theta\Delta H$. Rough values of $E_r=2.60$ eV and a prefactor of $3\times10^{15}\ \mathrm{s^{-1}}$ give it 10.3% of the loss at 800 K. The average becomes

$$
0.897\times0.60+0.103\times2.60\simeq0.81\ \mathrm{eV}.
$$

Heating therefore does not simply bring the measured energy closer to 0.60 eV. With all channels included it is 0.61 eV at 700 K but 0.81 eV at 800 K. Radical loss equals unassisted elimination near 864 K. These figures are sensitive to the rough barriers. A change of 0.1 eV in $E_2$ or $E_r$ moves this temperature by about 43 K and the radical share at 800 K to 2.6% or 33%; for $E_2=1.6$ eV the share is 68%. The model therefore does not establish which channel dominates in real trimethylgallium–ammonia mixtures.

**Assisted elimination.** A second ammonia may help an adduct to eliminate methane, adding $\theta k_3n$. At fixed pressure the factor $n$ contributes $-k_BT$, so this channel has energy $E_3-k_BT+(1-\theta)\Delta H$. With rough values of $E_3=0.90$ eV and a prefactor of $10^{-14}\ \mathrm{cm^3/s}$, it carries 4.6% of the loss at 400 K and lowers the apparent energy from 1.39 to 1.37 eV. The ratio of this channel to unassisted elimination is $k_3n/k_2$. Saturating the adduct by raising the pressure raises that ratio in proportion to $n$, so saturation recovers $E_2$ only while assistance remains weak. With these rough values no pressure reaches $E_2$ or zero order: the highest energy is 1.37 eV at 400 K and 1.33 eV at 500 K, and the lowest order in ammonia is 0.05 and 0.10.

## 9. Other corrections

**Tunnelling.** For a parabolic barrier with imaginary-mode frequency $\nu_b$, let $u=\beta h\nu_b$. The transmission at energy $\varepsilon$ from the top is $[1+e^{-2\pi\varepsilon/h\nu_b}]^{-1}$. With $t=2\pi\varepsilon/h\nu_b$, its thermal average is

$$
\kappa=\frac{u}{2\pi}\int_{-\infty}^{\infty}
\frac{e^{-ut/2\pi}}{1+e^{-t}}\,dt
=\frac{u/2}{\sin(u/2)},\qquad 0<u<2\pi,
$$

by the standard integral $\int e^{-st}/(1+e^{-t})\,dt=\pi/\sin\pi s$ for $0<s<1$. The energy shift is

$$
-\frac{d\ln\kappa}{d\beta}
=-k_BT\left[1-\frac u2\cot\frac u2\right].
$$

For a rough 1200 cm⁻¹ mode it is $-0.08$ eV at 400 K and $-0.03$ eV at 700 K. The colder estimate is the less secure, because $u=4.3$ is approaching the divergence at $2\pi$. At 400 K a symmetric Eckart barrier 1.4 eV high gives $-0.075$ eV for the same mode; for a 1500 cm⁻¹ mode the parabola gives $-0.23$ eV and the Eckart barrier $-0.15$ eV, or $-0.13$ eV if the reverse barrier is only 0.8 eV.

**Conversion.** For residence time $\tau$, the reacted fraction is $X=1-e^{-k_{\rm obs}\tau}$. If $\ln X$ is plotted in place of $\ln k_{\rm obs}$ at fixed $\tau$, the chain rule gives

$$
E_X=\frac{k_{\rm obs}\tau\,e^{-k_{\rm obs}\tau}}
{1-e^{-k_{\rm obs}\tau}}E_{\rm app}
=\frac{k_{\rm obs}\tau}{e^{k_{\rm obs}\tau}-1}E_{\rm app}.
$$

For $\tau=0.5$ s, this lowers the single-channel energy from 0.60 to 0.56 eV at 700 K and to 0.45 eV at 800 K. In an isothermal plug-flow reactor, using $k_{\rm obs}=-\ln(1-X)/\tau$ removes the distortion, provided $\tau$ is the actual residence time at each temperature. At fixed feed and pressure the gas expands and $\tau\propto1/T$; a nominal constant $\tau$ then lowers the energy by $k_BT$, to 0.54 eV at 700 K and 0.53 eV at 800 K.

**Smaller terms.** A harmonic statistical model, in which six adduct vibrations replace three translations and three rotations, changes $\Delta H$ by $+0.035$ eV and $E_2$ by $-0.008$ eV between 400 and 700 K. It uses assumed frequencies of 100, 100, 200, 400, 700 and 700 cm⁻¹ for the adduct and 300, 300, 500, 800 and 900 cm⁻¹ for the saddle point. The sign of the change in $E_2$ depends on these choices: if an N–H stretch rather than a soft mode becomes the reaction coordinate, the saddle point keeps a sixth mode of this set and the change is positive: $+0.018$ eV if that mode is at 100 cm⁻¹, $+0.004$ eV if it is at 1200 cm⁻¹, and $+0.025$ eV if the adduct's six modes are unchanged. With the first set of frequencies and the energies matched at 500 K, the drifts leave the crossover temperatures and the 0.98 eV fit unchanged but raise the single-channel energy from 0.60 eV to 0.62 eV at 700 K and 0.63 eV at 800 K. Ligand bound in the adduct lowers $\theta$ at half coverage by a relative $2.5\times10^{-4}$ at zero conversion; ligand consumed by the reaction raises this to $5\times10^{-4}$ near full conversion.

## 10. Relation to a nitride reactor

The pressure and the thousandfold ammonia excess are in the range used for metal-organic growth of gallium nitride. The adduct energies are rough values of plausible size, not measurements. Growth surfaces are commonly near 1300 K, far above the range tabulated here, so the model can at most concern the cooler gas on its way to the wafer, and with the example's elimination rate little reacts there. If the gas is heated linearly from 300 to 1300 K in 0.1 to 1 s, the example's rates convert less than 0.1% of the metal below 558 K and less than 2% below 700 K, and the radical channel takes 93% to 69% of the total loss. For these parameters the crossover is a feature of slow isothermal kinetic measurements, with half-lives of about 2 h at 441 K and 85 h at 400 K, rather than of a fast passage to a hot surface. This depends on the rough elimination rate. In the 1 s passage, $E_2=1.3$ eV raises the conversion below 700 K to 10% and lowers the radical share to 25%, $A_2=10^{13}\ \mathrm{s^{-1}}$ gives 17% and 5%, and $E_2=1.1$ eV converts 40% below 558 K. Exchange is fast enough that in the example $\theta$ follows the local temperature during such heating to better than one part in $10^4$ up to 800 K, so the rate law holds locally; what is lost in gas that is not isothermal is a single temperature to which the rate can be assigned. Gas 50 K colder or hotter than 500 K has a local apparent energy of 1.29 or 0.70 eV in place of 0.95 eV. If such a constant offset goes unnoticed, the slope is further multiplied by the squared ratio of assigned to true temperature and reads 1.59 or 0.58 eV. With the example's own barriers, these changes exceed each of the energy shifts estimated in sections 8 and 9 up to 800 K. The comparison is fragile: moving $E_2$ up or $E_r$ down by 0.1 eV raises the radical shift at 800 K to about 0.6 eV, and it passes 0.25 eV near 770 K. With the example's barriers, the radical share grows from 10% at 800 K to 19% at 820 K and one half at 864 K: the competing channels shift the energy by 0.38 eV at 820 K and by about 1 eV at 864 K. The numerical output below gives the remaining values.

## Table of computed values

```
Elimination: E2 = 1.40 eV, A2 = 1.0e+12 1/s
Association: dH = -0.80 eV, dS = -1.45 meV/K
Pressures: ammonia 100 Torr, metal 0.1 Torr
Ammonia pressure / 1 bar: x = 0.1333
Association rate constant: 1.0e-11 cm^3/s
Low-coverage limit: 0.60 eV = 57.9 kJ/mol
Saturated limit: 1.40 eV = 135.1 kJ/mol
Numerical limits at 500 K: 0.6000, 1.4000 eV
Largest error of main law in tests: 6.0e-08 eV
Half coverage at 492.7 K
Coverage 0.9 at 441.3 K, 0.1 at 557.8 K
Low-coverage prefactor: 6.56e+03 1/s
T (K) | K x | theta | k2 (1/s) | k_obs (1/s) | E_app (eV)
400 | 7.885e+01 | 0.98748 | 2.295e-06 | 2.266e-06 | 1.3900
450 | 5.982e+00 | 0.85677 | 2.093e-04 | 1.793e-04 | 1.2854
500 | 7.601e-01 | 0.43185 | 7.738e-03 | 3.342e-03 | 0.9455
550 | 1.405e-01 | 0.12323 | 1.484e-01 | 1.829e-02 | 0.6986
600 | 3.443e-02 | 0.03328 | 1.740e+00 | 5.791e-02 | 0.6266
700 | 3.775e-03 | 0.00376 | 8.326e+01 | 3.132e-01 | 0.6030
800 | 7.195e-04 | 0.00072 | 1.515e+03 | 1.089e+00 | 0.6006
Fixed concentration, 700 K: E_app = 0.6631 eV
Line fit 450-550 K: E = 0.981 eV, R^2 = 0.99125
Line fit prefactor: 2.20e+07 1/s
Rate maximum for E2 = 0.50 eV: 506.5 K, 1-theta = 0.625
Exchange-broken case, 650 K: E_app = -0.0560 eV
Assisted channel: 0.90 eV, 1.0e-14 cm^3/s
Radical channel: 2.60 eV, 3.0e+15 1/s
T (K) | assisted share | radical share | E_app all channels (eV)
400 | 4.59e-02 | 2.76e-14 | 1.3654
500 | 2.11e-03 | 3.16e-09 | 0.9443
700 | 5.48e-05 | 1.82e-03 | 0.6066
800 | 1.53e-05 | 1.03e-01 | 0.8067
Radical loss equals unassisted elimination at 864 K
Imaginary barrier mode: 1200 cm^-1
Tunnelling at 400 K: factor 2.59, energy shift -0.084 eV
Tunnelling at 700 K: factor 1.31, energy shift -0.034 eV
Drift of dH, 400 to 700 K: +0.035 eV
Drift of E2, 400 to 700 K: -0.008 eV
Ligand depletion lowers theta at midpoint by 2.50e-04
Exchange error at 800 K: 9.0e-08
Same, association 1000 times slower: 9.0e-05
Residence time: 0.5 s
Conversion at 600 K: 0.0285, apparent energy 0.618 eV
Conversion at 700 K: 0.1449, apparent energy 0.557 eV
Conversion at 800 K: 0.4199, apparent energy 0.452 eV
```
